**Escape over a randomly flipping ramp: closed form, limits and minimum**

The program tests the mean escape time of an overdamped particle on a ramp of length L whose height flips at equal rates between two values. Here a and b are half the sum and half the difference of the heights divided by the thermal energy, and g is the flip rate in units of D/L², with D the diffusion constant. It asserts that the closed form agrees with a fine-grid master equation; the largest relative deviation was 1.3e-05. It also asserts agreement with simulated random paths within four standard errors plus 1.5 percent for the finite time step: the simulation gave 1.227 ± 0.013 and the closed form 1.193, in units of L²/D. Further assertions cover the static formula, the slow limit, both fast-flip corrections, the two-rate model at slow flips, and an interior minimum for four other pairs (a, b). For a Cu⁺ ion in a 5 nm Ta₂O₅ film with assumed parameters, the output shows a minimum of 0.795 s at 32 flips per second, below both the slow limit of 110 s and the fast limit of 8.17 s. The last part sizes neglected effects; an extra discharge barrier of 0.10 eV raises the minimum to about 15 s.

## Check in Python

```python
"""
Result under test: an overdamped particle starts at the reflecting foot of a
linear ramp and is absorbed at its top. The ramp height flips at random
between two values. The mean escape time has a closed form and a minimum at
an intermediate flip rate.

Scaled symbols (length L, time L^2/D, energy kT):
  mean_height a : half the sum of the two heights
  half_gap b    : half their difference
  flip g        : flip rate in each direction
The two heights are equally likely at the start.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import minimize_scalar

mp.mp.dps = 60


def static_time(height):
    """Mean escape time on a ramp of fixed height."""
    if abs(height) < 1e-4:
        return 0.5 + height / 6 + height**2 / 24
    return (np.expm1(height) - height) / height**2


def cubic_roots(a, b, g):
    """Real roots of (r^2 - a r - 2 g)(r - a) = b^2 r."""
    c2, c1, c0 = -2 * a, a * a - b * b - 2 * g, 2 * g * a
    p = c1 - c2**2 / 3
    q = 2 * c2**3 / 27 - c2 * c1 / 3 + c0
    angle = mp.acos(3 * q / (2 * p) * mp.sqrt(-3 / p)) / 3
    return [2 * mp.sqrt(-p / 3) * mp.cos(angle - 2 * mp.pi * k / 3) - c2 / 3
            for k in range(3)]


def exact_time_mp(mean_height, half_gap, flip):
    """Closed form; columns are scaled so that no exponential overflows."""
    a, b, g = mp.mpf(mean_height), mp.mpf(half_gap), mp.mpf(flip)
    roots = cubic_roots(a, b, g)
    matrix = mp.matrix(3, 3)
    gains = []
    for i, r in enumerate(roots):
        shift = max(r, mp.mpf(0))
        foot, top = mp.exp(-shift), mp.exp(r - shift)
        matrix[0, i] = foot
        matrix[1, i] = r * foot
        matrix[2, i] = (r - a) * top / r
        gains.append((foot - top) / r)
    right = mp.matrix([-1 / (a * b), -1 / b, b / (2 * g * a)])
    weights = mp.lu_solve(matrix, right)
    return -1 / a + b * sum(weights[i] * gains[i] for i in range(3))


def exact_time(mean_height, half_gap, flip):
    return float(exact_time_mp(mean_height, half_gap, flip))


def chain_time(energy, flip, bond=None, first_hop=1.0):
    """Mean escape time of a hopping chain, from its master equation.
    energy: two rows of site energies in kT, last site absorbing.
    bond: extra barrier of each hop in kT.
    first_hop=2 makes the first cell half as wide (continuum limit)."""
    n = energy.shape[1] - 1
    bond = np.zeros(n) if bond is None else bond
    step = np.diff(energy, axis=1)
    up = n**2 * np.exp(-bond - step / 2)
    down = n**2 * np.exp(-bond + step / 2)
    up[:, 0] *= first_hop
    gen = np.zeros((2 * n, 2 * n))
    for s in range(2):
        for j in range(n):
            i, other = s * n + j, (1 - s) * n + j
            gen[i, i] -= up[s, j] + flip
            gen[i, other] += flip
            if j + 1 < n:
                gen[i, i + 1] += up[s, j]
            if j > 0:
                gen[i, i] -= down[s, j - 1]
                gen[i, i - 1] += down[s, j - 1]
    times = np.linalg.solve(gen, -np.ones(2 * n))
    return (times[0] + times[n]) / 2


def ramp_energy(height_1, height_2, n):
    return np.outer([height_1, height_2], np.linspace(0, 1, n + 1))


def two_rate_time(height_1, height_2, flip):
    """Escape with one fixed rate per height (ramp always equilibrated)."""
    k1, k2 = 1 / static_time(height_1), 1 / static_time(height_2)
    total, product = k1 + k2, k1 * k2
    return 2 / total + (k1 - k2)**2 / (2 * total * (product + flip * total))


def find_minimum(time_of_flip):
    logs = np.linspace(-5, 5, 51)
    values = np.array([time_of_flip(10**v) for v in logs])
    k = int(np.argmin(values))
    assert 0 < k < len(logs) - 1
    fit = minimize_scalar(lambda v: time_of_flip(10**v), method="bounded",
                          bounds=(logs[k - 1], logs[k + 1]),
                          options={"xatol": 1e-6})
    return 10**fit.x, float(fit.fun), values


# ---- static ramp against direct quadrature of the double integral
for height in (-2.0, 0.7, 6.0):
    area = dblquad(lambda z, y: np.exp(height * (y - z)),
                   0, 1, lambda y: 0, lambda y: y)[0]
    assert abs(area / static_time(height) - 1) < 1e-8

# ---- closed form against the master equation on a fine grid
chain_error = 0.0
for a, b in ((3.0, 5.0), (6.0, 4.0), (1.0, 0.5)):
    for g in (0.1, 10.0, 1000.0):
        roots = sorted(cubic_roots(mp.mpf(a), mp.mpf(b), mp.mpf(g)))
        assert roots[0] < 0 < roots[1] < a < roots[2]
        numeric = chain_time(ramp_energy(a + b, a - b, 400), g, first_hop=2)
        chain_error = max(chain_error, abs(numeric / exact_time(a, b, g) - 1))
assert chain_error < 1e-3  # second-order grid error

# ---- closed form against simulated random paths (heights 6 and 0)
rng = np.random.default_rng(7)
paths, dt, sim_flip = 8000, 4e-4, 2.0
position = np.zeros(paths)
is_high = np.arange(paths) % 2 == 0
clock, exits = 0.0, []
flip_chance = (1 - np.exp(-2 * sim_flip * dt)) / 2
while position.size:
    clock += dt
    new = np.abs(position - 6.0 * is_high * dt
                 + np.sqrt(2 * dt) * rng.standard_normal(position.size))
    # chance that the path touched the top between two time points
    touch = np.exp(-(1 - position) * (1 - new) / dt)
    gone = rng.random(position.size) < touch
    exits.extend([clock] * int(gone.sum()))
    is_high = is_high ^ (rng.random(position.size) < flip_chance)
    position, is_high = new[~gone], is_high[~gone]
exits = np.array(exits)
sim_mean, sim_error = exits.mean(), exits.std() / np.sqrt(paths)
sim_exact = exact_time(3, 3, sim_flip)
# four standard errors plus 1.5 percent for the finite time step
assert abs(sim_mean - sim_exact) < 4 * sim_error + 0.015 * sim_exact

# ---- slow limit, and both corrections of the fast limit
for a, b in ((0.8, 0.5), (3.0, 2.0), (2.0, 4.0)):
    slow = (static_time(a + b) + static_time(a - b)) / 2
    assert abs(exact_time(a, b, 1e-8) / slow - 1) < 1e-5
    eps = mp.mpf(10)**-4
    am = mp.mpf(a)
    still = (mp.exp(am) - 1 - am) / am**2
    change = exact_time_mp(a, b, 1 / (2 * eps**2)) - still
    first = -b**2 * (1 + (am - 1) * mp.exp(am)) / am**2
    second = 2 * b**2 * (mp.exp(am) - 1) / am
    assert abs(change / eps**2 / first - 1) < 1e-2
    assert abs((change - first * eps**2) / eps**3 / second - 1) < 2e-2
    # same first correction from an enlarged diffusion constant
    grow = 1e-5
    wide = static_time(a / (1 + grow)) / (1 + grow)
    slope = (wide - static_time(a)) / grow
    assert abs(slope * b**2 / float(first) - 1) < 1e-3

# ---- an interior minimum for weak, strong and sign-changing ramps
for a, b in ((0.5, 0.2), (2.0, 5.0), (8.0, 1.0), (12.0, 6.0)):
    lowest = find_minimum(lambda g: exact_time(a, b, g))[1]
    slow = (static_time(a + b) + static_time(a - b)) / 2
    assert lowest < (1 - 1e-6) * min(slow, static_time(a))

# ---- worked example: Cu+ ion in a Ta2O5 film, assumed values
film_nm, hop_nm, liner_nm = 5.0, 0.25, 1.0
volt_high, volt_low = 0.40, 0.20
hop_barrier_eV, attempt_Hz = 0.50, 1e13
permittivity, breakdown_MV_cm = 25.0, 4.0
temp_K, hot_K = 300.0, 358.0
discharge_eV, disorder_eV, neighbour_nm = 0.10, 0.05, 5.0
sites = round(film_nm / hop_nm)


def thermal_eV(temperature):
    return const.k * temperature / const.e


def diffusion_nm2_s(temperature):
    return attempt_Hz * hop_nm**2 * np.exp(
        -hop_barrier_eV / thermal_eV(temperature))


kT = thermal_eV(temp_K)
diffusion = diffusion_nm2_s(temp_K)
unit_s = film_nm**2 / diffusion
high, low = volt_high / kT, volt_low / kT
a, b = (high + low) / 2, (high - low) / 2
best_flip, best_time, curve = find_minimum(lambda g: exact_time(a, b, g))
falling = np.diff(curve) < 0
assert falling[0] and not falling[-1]
assert np.count_nonzero(falling[1:] != falling[:-1]) == 1
slow_time = (static_time(high) + static_time(low)) / 2
fast_time = static_time(a)
plateau = 2 / (1 / static_time(high) + 1 / static_time(low))
assert best_time < fast_time < slow_time

# two-rate model holds for slow flips and misses the later rise
for g in (1e-6, 1e-4, 1e-3, 1e-2):
    assert abs(two_rate_time(high, low, g) / exact_time(a, b, g) - 1) < 0.03
assert exact_time(a, b, 100.0) > 2 * two_rate_time(high, low, 100.0)

# ---- neglected effects, sized for the same numbers
coulomb_eV_nm = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
place = np.linspace(0, film_nm, sites + 1)
image_eV = -coulomb_eV_nm / 4 * (1 / (place + liner_nm)
                                 + 1 / np.maximum(film_nm - place, hop_nm))
plain = ramp_energy(high, low, sites)
last_hop = np.zeros(sites)
last_hop[-1] = discharge_eV / kT
cases = {
    "discrete hops": (plain, None),
    "hops + image force": (plain + image_eV / kT, None),
    "hops + discharge barrier": (plain, last_hop),
}
case_results = {}
for name, (energy, bond) in cases.items():
    flip, lowest, _ = find_minimum(lambda g: chain_time(energy, g, bond))
    case_results[name] = (flip, lowest, chain_time(energy, 1e7, bond) / lowest)

lattice_flip, lattice_time, _ = case_results["discrete hops"]
ratios, kept = [], 0
for _ in range(200):
    bond = rng.normal(0, disorder_eV / kT, sites)
    middle = chain_time(plain, lattice_flip, bond)
    ends = [chain_time(plain, g, bond) for g in (1e-6, 1e7)]
    ratios.append(middle / lattice_time)
    kept += middle < min(ends)
spread = np.percentile(ratios, [10, 50, 90])

hot_kT = thermal_eV(hot_K)
hot_unit = film_nm**2 / diffusion_nm2_s(hot_K)
hot_a, hot_b = a * kT / hot_kT, b * kT / hot_kT
hot_flip, hot_time, _ = find_minimum(lambda g: exact_time(hot_a, hot_b, g))
neighbour_eV = coulomb_eV_nm * (1 / neighbour_nm
                                - 1 / np.hypot(neighbour_nm, film_nm))
liner_eV = kT * np.log(100 * attempt_Hz * best_time * unit_s)
copper_kg = 63.546 * const.atomic_mass
wave_nm = 1e9 * const.h / np.sqrt(2 * np.pi * copper_kg * const.k * temp_K)

print(f"largest grid deviation of closed form: {chain_error:.1e}")
print(f"simulated time, heights 6 and 0 kT, g=2: {sim_mean:.3f} L^2/D")
print(f"  its standard error: {sim_error:.3f} L^2/D")
print(f"  closed form: {sim_exact:.3f} L^2/D")
print(f"film thickness: {film_nm:.1f} nm; hop length: {hop_nm:.2f} nm")
print(f"voltages (ramp heights): {volt_high:.2f} and {volt_low:.2f} V")
print(f"hop barrier: {hop_barrier_eV:.2f} eV; attempts: {attempt_Hz:.0e} 1/s")
print(f"relative permittivity: {permittivity:.0f}")
print(f"temperature: {temp_K:.0f} K; thermal energy: {kT:.5f} eV")
print(f"heights over kT: {high:.3f} and {low:.3f}")
print(f"a = {a:.3f}, b = {b:.3f}")
print(f"diffusion constant: {diffusion:.4g} nm^2/s")
print(f"time unit L^2/D: {unit_s:.4g} s")
print(f"static time, high ramp: {static_time(high) * unit_s:.4g} s")
print(f"static time, low ramp: {static_time(low) * unit_s:.4g} s")
print(f"slow-flip limit: {slow_time * unit_s:.4g} s")
print(f"fast-flip limit: {fast_time * unit_s:.4g} s")
print(f"two-rate plateau: {plateau * unit_s:.4g} s")
print(f"minimum escape time: {best_time * unit_s:.4g} s")
print(f"best flip rate: {best_flip / unit_s:.3g} 1/s (g = {best_flip:.3g})")
print(f"slow limit / minimum: {slow_time / best_time:.4g}")
print(f"fast limit / minimum: {fast_time / best_time:.4g}")
print("flip rate (1/s), escape time (s), two-rate model (s):")
for rate in (1e-3, 1e-1, 1e0, 1e1, 1e2, 1e3, 1e4, 1e5, 1e6):
    g = rate * unit_s
    print(f"  {rate:.0e}  {exact_time(a, b, g) * unit_s:.4g}"
          f"  {two_rate_time(high, low, g) * unit_s:.4g}")
print("neglected effects (chain, full-width first cell): minimum (s), best rate (1/s), fast limit/minimum")
for name, (flip, lowest, depth) in case_results.items():
    print(f"  {name}: {lowest * unit_s:.4g}, {flip / unit_s:.3g}, {depth:.3g}")
print(f"assumed liner thickness for image force (permittivity as film): {liner_nm:.1f} nm")
print(f"assumed extra discharge barrier: {discharge_eV:.2f} eV")
print(f"assumed spread of hop barriers: {disorder_eV:.2f} eV")
print("time with disorder / without, 10th, 50th, 90th percentile:")
print(f"  {spread[0]:.3g}, {spread[1]:.3g}, {spread[2]:.3g}")
print(f"disordered films faster than both limits: {kept} of {len(ratios)}")
print(f"at {hot_K:.0f} K: minimum {hot_time * hot_unit:.4g} s")
print(f"  at flip rate {hot_flip / hot_unit:.3g} 1/s")
print(f"barrier cut by an ion {neighbour_nm:.0f} nm aside: "
      f"{neighbour_eV:.4f} eV")
print(f"liner barrier under bias for at most about 1% leakage in the minimum time: {liner_eV:.2f} eV")
print(f"largest field: {10 * volt_high / film_nm:.2f} MV/cm")
print(f"rough breakdown field assumed: {breakdown_MV_cm:.0f} MV/cm")
print(f"thermal wavelength of Cu: {wave_nm:.4f} nm")
print("every check passed")
```

It prints:

```
largest grid deviation of closed form: 1.3e-05
simulated time, heights 6 and 0 kT, g=2: 1.227 L^2/D
  its standard error: 0.013 L^2/D
  closed form: 1.193 L^2/D
film thickness: 5.0 nm; hop length: 0.25 nm
voltages (ramp heights): 0.40 and 0.20 V
hop barrier: 0.50 eV; attempts: 1e+13 1/s
relative permittivity: 25
temperature: 300 K; thermal energy: 0.02585 eV
heights over kT: 15.473 and 7.736
a = 11.605, b = 3.868
diffusion constant: 2490 nm^2/s
time unit L^2/D: 0.01004 s
static time, high ramp: 219.9 s
static time, low ramp: 0.3827 s
slow-flip limit: 110.2 s
fast-flip limit: 8.169 s
two-rate plateau: 0.764 s
minimum escape time: 0.7949 s
best flip rate: 32 1/s (g = 0.321)
slow limit / minimum: 138.6
fast limit / minimum: 10.28
flip rate (1/s), escape time (s), two-rate model (s):
  1e-03  90.4  90.4
  1e-01  5.514  5.514
  1e+00  1.259  1.258
  1e+01  0.8183  0.8136
  1e+02  0.8175  0.769
  1e+03  1.267  0.7645
  1e+04  4.494  0.764
  1e+05  7.582  0.764
  1e+06  8.106  0.764
neglected effects (chain, full-width first cell): minimum (s), best rate (1/s), fast limit/minimum
  discrete hops: 0.9508, 28.6, 11.1
  hops + image force: 0.4911, 42, 8.76
  hops + discharge barrier: 14.89, 6.57, 15.4
assumed liner thickness for image force (permittivity as film): 1.0 nm
assumed extra discharge barrier: 0.10 eV
assumed spread of hop barriers: 0.05 eV
time with disorder / without, 10th, 50th, 90th percentile:
  1.14, 3.47, 14.4
disordered films faster than both limits: 200 of 200
at 358 K: minimum 0.0142 s
  at flip rate 1.16e+03 1/s
barrier cut by an ion 5 nm aside: 0.0034 eV
liner barrier under bias for at most about 1% leakage in the minimum time: 0.89 eV
largest field: 0.80 MV/cm
rough breakdown field assumed: 4 MV/cm
thermal wavelength of Cu: 0.0126 nm
every check passed
```
